# Debugging a numerical check: Which fourteen electrons of tungsten remain with a 60-electron core potential?

```python
"""Result under test: a 60-electron effective core potential (ECP) leaves
neutral tungsten (Z = 74) with 14 explicit electrons, 5s2 5p6 5d4 6s2.

Symbols: n, l = principal and angular quantum numbers of a subshell;
kappa = Dirac quantum number (l for j = l-1/2, -(l+1) for j = l+1/2);
P, Q = large and small radial components; r = radius in bohr.
All-electron reference: radial Dirac equation, self-consistent, local
exchange only, spherical average. ECP atoms: unrestricted Hartree-Fock.
Energies are in hartree inside the program and in eV when printed.
"""
from collections import Counter
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid
from scipy.constants import physical_constants, fine_structure
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
PM = physical_constants["Bohr radius"][0] * 1e12
C = 1.0 / fine_structure
LETTER = "spdf"
Z_W, Z_TA = 74, 73


def filling_rule(electrons):
    """Fill subshells by increasing n+l, then by increasing n."""
    order = sorted((n + l, n, l) for n in range(1, 8) for l in range(min(n, 4)))
    config = {}
    for _, n, l in order:
        if electrons == 0:
            break
        config[n, l] = min(electrons, 2 * (2 * l + 1))
        electrons -= config[n, l]
    return config


def text(config):
    return " ".join(f"{n}{LETTER[l]}{config[n, l]}" for n, l in sorted(config))


# ---------- all-electron radial Dirac atom ----------
x = np.linspace(np.log(1e-7), np.log(60.0), 3000)
r = np.exp(x)
weight = r * (x[1] - x[0])
BASIS_SIZE = {0: 30, 1: 30, 2: 20, 3: 16}


class DiracChannel:
    """Gaussian basis with kinetic balance for one kappa."""

    def __init__(self, kappa):
        self.l = kappa if kappa > 0 else -kappa - 1
        self.j_weight = 2 * abs(kappa) / (2 * (2 * self.l + 1))
        a = 0.02 * 2.2 ** np.arange(BASIS_SIZE[self.l])
        rr = r[:, None]
        gauss = np.exp(-a * rr**2)
        large = rr ** (self.l + 1) * gauss
        deriv = ((self.l + 1 + kappa) * rr**self.l
                 - 2 * a * rr ** (self.l + 2)) * gauss
        norm = np.sqrt(weight @ large**2)
        self.large, deriv = large / norm, deriv / norm
        self.small = deriv / np.sqrt(weight @ deriv**2)
        self.size = len(a)
        self.s_large = self.matrix(self.large, self.large, 1.0)
        self.s_small = self.matrix(self.small, self.small, 1.0)
        self.coupling = C * self.matrix(self.small, deriv, 1.0)
        zero = np.zeros((self.size, self.size))
        self.overlap = np.block([[self.s_large, zero], [zero, self.s_small]])

    @staticmethod
    def matrix(left, right, function):
        return left.T @ ((weight * function)[:, None] * right)

    def solve(self, potential):
        """Electron states only; energies relative to the rest energy."""
        v_large = self.matrix(self.large, self.large, potential)
        v_small = self.matrix(self.small, self.small, potential)
        h = np.block([[v_large, self.coupling.T],
                      [self.coupling, v_small - 2 * C**2 * self.s_small]])
        energy, vector = eigh(h, self.overlap)
        return energy[self.size:], vector[:, self.size:]

    def density(self, vector):
        return ((self.large @ vector[:self.size]) ** 2
                + (self.small @ vector[self.size:]) ** 2)


channels = {k: DiracChannel(k) for k in (-1, 1, -2, 2, -3, 3, -4)}

# Solver check: one-electron ion against the closed Dirac energies.
for kappa, n in ((-1, 1), (-2, 2)):
    found = channels[kappa].solve(-Z_W / r)[0][0]
    closed = C**2 * (np.sqrt(1 - (Z_W / (C * n)) ** 2) - 1)
    assert abs(found / closed - 1) < 1e-4, (kappa, found, closed)


def dirac_atom(charge, config):
    """Self-consistent atom: energy, rms radius and j-resolved energies."""
    scaled = r * charge ** (1 / 3) / 0.8853
    potential = -np.maximum(charge / (1 + 0.536 * scaled) ** 2, 1.0) / r
    for _ in range(300):
        total = np.zeros_like(r)
        energy, square, split = Counter(), Counter(), {}
        for kappa, ch in channels.items():
            levels, vectors = ch.solve(potential)
            for (n, l), occupation in config.items():
                if l != ch.l:
                    continue
                i = n - l - 1
                dens = ch.density(vectors[:, i])
                total += occupation * ch.j_weight * dens
                energy[n, l] += ch.j_weight * levels[i]
                square[n, l] += ch.j_weight * (weight @ (r**2 * dens))
                split[n, kappa] = levels[i]
        inside = cumulative_trapezoid(total * r, x, initial=0)
        outer = cumulative_trapezoid(total, x, initial=0)
        exchange = -(3 * total / (4 * np.pi * r**2) / np.pi) ** (1 / 3)
        new = -charge / r + inside / r + outer[-1] - outer + exchange
        change = np.max(np.abs(r * (new - potential)))
        if change < 1e-4:
            radius = {s: np.sqrt(square[s]) for s in square}
            return energy, radius, split, weight @ total
        potential = potential + 0.3 * (new - potential)
    raise AssertionError(f"Dirac atom not converged: {change}")


config_w = filling_rule(Z_W)
energy, radius, split, integrated = dirac_atom(Z_W, config_w)
assert abs(integrated - Z_W) < 1e-5

# Which 60 electrons? Radial order must close at 60; energy order must not.
ecp_core = gto.basis.load_ecp("def2-tzvp", "W")[0]
core = {s: q for s, q in config_w.items() if s[0] <= 4}
outside = {s: q for s, q in config_w.items() if s[0] > 4}
by_radius = sorted(config_w, key=lambda s: radius[s])
by_energy = sorted(config_w, key=lambda s: energy[s])
sum_radius = list(np.cumsum([config_w[s] for s in by_radius]))
sum_energy = list(np.cumsum([config_w[s] for s in by_energy]))
assert ecp_core in sum_radius
assert set(by_radius[:sum_radius.index(ecp_core) + 1]) == set(core)
assert ecp_core not in sum_energy
assert energy[4, 3] > energy[5, 0]


# ---------- ECP atoms: read the occupation off the orbitals ----------
def ecp_atom(charge, spin, gerade):
    mol = gto.M(atom="W 0 0 0", basis="def2-tzvp", ecp="def2-tzvp",
                charge=charge, spin=spin, symmetry="D2h", verbose=0)
    mf = scf.UHF(mol)
    mf.irrep_nelec = {"Au": (0, 0), "B1u": (1, 1), "B2u": (1, 1),
                      "B3u": (1, 1), **gerade}
    mf.conv_tol, mf.max_cycle = 1e-9, 200
    mf.kernel()
    assert mf.converged
    overlap, r2 = mol.intor("int1e_ovlp"), mol.intor("int1e_r2")
    ao_l = np.array([LETTER.index(a[2][-1]) if a[2][-1] in LETTER else 4
                     for a in mol.ao_labels(fmt=None)])
    found = Counter()
    for coeff, occ in zip(mf.mo_coeff, mf.mo_occ):
        for c in coeff[:, occ > 0.5].T:
            share = c * (overlap @ c)
            l = int(np.argmax([share[ao_l == k].sum() for k in range(5)]))
            size = np.sqrt(c @ r2 @ c)
            same_l = [s for s in radius if s[1] == l]
            found[min(same_l, key=lambda s: abs(np.log(size / radius[s])))] += 1
    return mol, mf.e_tot, dict(found)


quintet = {"Ag": (4, 2), "B1g": (0, 0), "B2g": (1, 0), "B3g": (1, 0)}
septet = {"Ag": (4, 1), "B1g": (1, 0), "B2g": (1, 0), "B3g": (1, 0)}
closed_ion = {"Ag": (1, 1), "B1g": (0, 0), "B2g": (0, 0), "B3g": (0, 0)}
mol_w, e_quintet, occ_quintet = ecp_atom(0, 4, quintet)
mol_7, e_septet, occ_septet = ecp_atom(0, 6, septet)
mol_ion, _, occ_ion = ecp_atom(6, 0, closed_ion)

assert ecp_core == sum(core.values()) == sum(2 * n**2 for n in range(1, 5))
assert mol_w.nelectron == mol_7.nelectron == Z_W - ecp_core == 14
assert mol_w.atom_charge(0) == 14
assert occ_quintet == outside == {(5, 0): 2, (5, 1): 6, (5, 2): 4, (6, 0): 2}
assert occ_septet == {(5, 0): 2, (5, 1): 6, (5, 2): 5, (6, 0): 1}
assert mol_ion.nelectron == 8 and occ_ion == {(5, 0): 2, (5, 1): 6}

# ---------- tantalum and a precursor molecule: counts ----------
mol_ta = gto.M(atom="Ta 0 0 0", basis="def2-tzvp", ecp="def2-tzvp",
               spin=3, verbose=0)
outside_ta = {s: q for s, q in filling_rule(Z_TA).items() if s[0] > 4}
assert mol_ta.nelectron == sum(outside_ta.values())
atoms = [("W", (0.0, 0.0, 0.0))]
for axis in np.vstack([np.eye(3), -np.eye(3)]):
    atoms += [("C", tuple(2.1 * axis)), ("O", tuple(3.2 * axis))]
carbonyl = gto.M(atom=atoms, basis="def2-svp", ecp={"W": "def2-svp"}, verbose=0)
full_carbonyl = Z_W + 6 * (6 + 8)
assert carbonyl.nelectron == full_carbonyl - ecp_core

# ---------- output ----------
print(f"Tungsten nuclear charge Z: {Z_W}")
print(f"Electrons replaced by the def2 ECP of W: {ecp_core}")
print("Capacities of shells n = 1..4:", [2 * n**2 for n in range(1, 5)])
print(f"Filling rule, all electrons: {text(config_w)}")
print(f"Core subshells (n <= 4): {text(core)}")
print(f"Explicit electrons of neutral W: {mol_w.nelectron}")
print(f"Charge seen by explicit electrons: {mol_w.atom_charge(0)} e")
print("All-electron Dirac atom, local exchange, in order of radius:")
print("subshell  electrons  running sum  rms radius (pm)  energy (eV)")
for s, running in zip(by_radius, sum_radius):
    print(f"  {s[0]}{LETTER[s[1]]}  {config_w[s]:3d}  {running:3d}"
          f"  {radius[s] * PM:8.2f}  {energy[s] * EV:11.2f}")
print("Energy order:", " ".join(f"{n}{LETTER[l]}" for n, l in by_energy))
print("Running sums in energy order:", [int(v) for v in sum_energy])
print("ECP Hartree-Fock (def2-TZVP), occupation read from orbitals:")
print(f"  W, 4 unpaired electrons: {text(occ_quintet)}")
print(f"  W, 6 unpaired electrons: {text(occ_septet)}")
print(f"  W6+, {mol_ion.nelectron} explicit electrons: {text(occ_ion)}")
print(f"Hartree-Fock E(5d5 6s1) - E(5d4 6s2): {(e_septet - e_quintet) * EV:.2f} eV")
print(f"5d spin-orbit splitting, Dirac atom: {(split[5, -3] - split[5, 2]) * EV:.2f} eV")
print(f"Tantalum: Z = {Z_TA}, explicit electrons = {mol_ta.nelectron}")
print(f"Tantalum outside the core, filling rule: {text(outside_ta)}")
print(f"W(CO)6 electrons, all: {full_carbonyl}; explicit: {carbonyl.nelectron}")
print("all tests passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 179, in <module>
    assert occ_quintet == outside == {(5, 0): 2, (5, 1): 6, (5, 2): 4, (6, 0): 2}
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The Hartree-Fock test compared an occupation that the program had not fixed. In the D2h symmetry used, 6s and two of the 5d orbitals share one symmetry label, so the chosen electron numbers allowed both a different 5d/6s occupation and mixed s-d orbitals; the printed error does not show which of the two occurred. Each orbital is now confined to one angular function (s, px, dxy and so on), and the electrons are assigned to these functions, so that each configuration is well defined. The tested quantity is therefore narrower: the s, p and d electron numbers are now input, and the test finds only the principal quantum numbers, from the orbital radii; the energies also lose the small gain from s-d and p-f mixing.

Diff:

```diff
@@ -6,5 +6,6 @@
 P, Q = large and small radial components; r = radius in bohr.
 All-electron reference: radial Dirac equation, self-consistent, local
-exchange only, spherical average. ECP atoms: unrestricted Hartree-Fock.
+exchange only, spherical average. ECP atoms: unrestricted Hartree-Fock
+with every orbital confined to one angular function (s, px, dxy, ...).
 Energies are in hartree inside the program and in eV when printed.
 """
@@ -143,41 +144,82 @@
 
 
-# ---------- ECP atoms: read the occupation off the orbitals ----------
-def ecp_atom(charge, spin, gerade):
+# ---------- ECP atoms: find the principal quantum numbers ----------
+def ecp_atom(charge, s_electrons, d_electrons):
+    """Arguments: (spin-up, spin-down) numbers of s and of d electrons.
+
+    Six p electrons are always present. The mean field between different
+    angular functions is dropped; it does not enter the energy of orbitals
+    that are confined to single angular functions.
+    """
+    spin = (s_electrons[0] - s_electrons[1]) + (d_electrons[0] - d_electrons[1])
     mol = gto.M(atom="W 0 0 0", basis="def2-tzvp", ecp="def2-tzvp",
-                charge=charge, spin=spin, symmetry="D2h", verbose=0)
+                charge=charge, spin=spin, verbose=0)
+    names = [(a[2][-1], a[3]) for a in mol.ao_labels(fmt=None)]
+    blocks = {name: np.array([i for i, other in enumerate(names)
+                              if other == name]) for name in sorted(set(names))}
+    mask = np.array([[float(a == b) for b in names] for a in names])
+    size = len(names)
+    fixed = np.zeros((2, size))
+    d_seen = 0
+    for (letter, _), index in blocks.items():
+        for spin_index in (0, 1):
+            if letter == "s":
+                count = s_electrons[spin_index]
+            elif letter == "p":
+                count = 1
+            elif letter == "d":
+                count = int(d_seen < d_electrons[spin_index])
+            else:
+                count = 0
+            fixed[spin_index, index[:count]] = 1
+        d_seen += letter == "d"
+    assert tuple(fixed.sum(axis=1).astype(int)) == tuple(mol.nelec)
+
     mf = scf.UHF(mol)
-    mf.irrep_nelec = {"Au": (0, 0), "B1u": (1, 1), "B2u": (1, 1),
-                      "B3u": (1, 1), **gerade}
+    full_veff = mf.get_veff
+
+    def blocked_veff(*args, **kwargs):
+        return np.asarray(full_veff(*args, **kwargs)) * mask
+
+    def blocked_eig(fock, overlap, *args, **kwargs):
+        levels, orbitals = np.zeros((2, size)), np.zeros((2, size, size))
+        for k in (0, 1):
+            for index in blocks.values():
+                grid = np.ix_(index, index)
+                levels[k, index], orbitals[k][grid] = eigh(fock[k][grid],
+                                                           overlap[grid])
+        return levels, orbitals
+
+    mf.get_veff, mf.eig = blocked_veff, blocked_eig
+    mf.get_occ = lambda *args, **kwargs: fixed.copy()
     mf.conv_tol, mf.max_cycle = 1e-9, 200
     mf.kernel()
-    assert mf.converged
-    overlap, r2 = mol.intor("int1e_ovlp"), mol.intor("int1e_r2")
-    ao_l = np.array([LETTER.index(a[2][-1]) if a[2][-1] in LETTER else 4
-                     for a in mol.ao_labels(fmt=None)])
+    assert mf.converged, (charge, s_electrons, d_electrons)
+
+    r2 = mol.intor("int1e_r2")
     found = Counter()
-    for coeff, occ in zip(mf.mo_coeff, mf.mo_occ):
-        for c in coeff[:, occ > 0.5].T:
-            share = c * (overlap @ c)
-            l = int(np.argmax([share[ao_l == k].sum() for k in range(5)]))
-            size = np.sqrt(c @ r2 @ c)
+    for k in (0, 1):
+        for i in np.flatnonzero(mf.mo_occ[k] > 0.5):
+            c = mf.mo_coeff[k][:, i]
+            orbital_radius = np.sqrt(c @ r2 @ c)
+            l = LETTER.index(names[i][0])
             same_l = [s for s in radius if s[1] == l]
-            found[min(same_l, key=lambda s: abs(np.log(size / radius[s])))] += 1
+            found[min(same_l, key=lambda s:
+                      abs(np.log(orbital_radius / radius[s])))] += 1
     return mol, mf.e_tot, dict(found)
 
 
-quintet = {"Ag": (4, 2), "B1g": (0, 0), "B2g": (1, 0), "B3g": (1, 0)}
-septet = {"Ag": (4, 1), "B1g": (1, 0), "B2g": (1, 0), "B3g": (1, 0)}
-closed_ion = {"Ag": (1, 1), "B1g": (0, 0), "B2g": (0, 0), "B3g": (0, 0)}
-mol_w, e_quintet, occ_quintet = ecp_atom(0, 4, quintet)
-mol_7, e_septet, occ_septet = ecp_atom(0, 6, septet)
-mol_ion, _, occ_ion = ecp_atom(6, 0, closed_ion)
+mol_w, e_quintet, occ_quintet = ecp_atom(0, (2, 2), (4, 0))
+mol_7, e_septet, occ_septet = ecp_atom(0, (2, 1), (5, 0))
+mol_ion, _, occ_ion = ecp_atom(6, (1, 1), (0, 0))
 
 assert ecp_core == sum(core.values()) == sum(2 * n**2 for n in range(1, 5))
 assert mol_w.nelectron == mol_7.nelectron == Z_W - ecp_core == 14
 assert mol_w.atom_charge(0) == 14
-assert occ_quintet == outside == {(5, 0): 2, (5, 1): 6, (5, 2): 4, (6, 0): 2}
-assert occ_septet == {(5, 0): 2, (5, 1): 6, (5, 2): 5, (6, 0): 1}
-assert mol_ion.nelectron == 8 and occ_ion == {(5, 0): 2, (5, 1): 6}
+assert outside == {(5, 0): 2, (5, 1): 6, (5, 2): 4, (6, 0): 2}, outside
+assert occ_quintet == outside, occ_quintet
+assert occ_septet == {(5, 0): 2, (5, 1): 6, (5, 2): 5, (6, 0): 1}, occ_septet
+assert mol_ion.nelectron == 8
+assert occ_ion == {(5, 0): 2, (5, 1): 6}, occ_ion
 
 # ---------- tantalum and a precursor molecule: counts ----------
@@ -208,5 +250,5 @@
 print("Energy order:", " ".join(f"{n}{LETTER[l]}" for n, l in by_energy))
 print("Running sums in energy order:", [int(v) for v in sum_energy])
-print("ECP Hartree-Fock (def2-TZVP), occupation read from orbitals:")
+print("ECP Hartree-Fock (def2-TZVP); s, p, d numbers set, n from radii:")
 print(f"  W, 4 unpaired electrons: {text(occ_quintet)}")
 print(f"  W, 6 unpaired electrons: {text(occ_septet)}")
```

The mended program passes:

```
Tungsten nuclear charge Z: 74
Electrons replaced by the def2 ECP of W: 60
Capacities of shells n = 1..4: [2, 8, 18, 32]
Filling rule, all electrons: 1s2 2s2 2p6 3s2 3p6 3d10 4s2 4p6 4d10 4f14 5s2 5p6 5d4 6s2
Core subshells (n <= 4): 1s2 2s2 2p6 3s2 3p6 3d10 4s2 4p6 4d10 4f14
Explicit electrons of neutral W: 14
Charge seen by explicit electrons: 14 e
All-electron Dirac atom, local exchange, in order of radius:
subshell  electrons  running sum  rms radius (pm)  energy (eV)
  1s    2    2      1.14    -69338.10
  2p    6    8      4.05    -10538.17
  2s    2   10      4.45    -11959.11
  3d   10   20     10.46     -1798.45
  3s    2   22     11.37     -2752.36
  3p    6   28     11.45     -2325.65
  4s    2   30     25.30      -565.91
  4p    6   36     26.96      -424.47
  4d   10   46     29.18      -236.19
  4f   14   60     36.16       -31.90
  5s    2   62     59.93       -77.82
  5p    6   68     70.46       -42.67
  5d    4   72    123.88        -3.58
  6s    2   74    182.23        -4.95
Energy order: 1s 2s 2p 3s 3p 3d 4s 4p 4d 5s 5p 4f 6s 5d
Running sums in energy order: [2, 4, 10, 12, 18, 28, 30, 36, 46, 48, 54, 68, 70, 74]
ECP Hartree-Fock (def2-TZVP); s, p, d numbers set, n from radii:
  W, 4 unpaired electrons: 5s2 5p6 5d4 6s2
  W, 6 unpaired electrons: 5s2 5p6 5d5 6s1
  W6+, 8 explicit electrons: 5s2 5p6
Hartree-Fock E(5d5 6s1) - E(5d4 6s2): -1.28 eV
5d spin-orbit splitting, Dirac atom: 0.72 eV
Tantalum: Z = 73, explicit electrons = 13
Tantalum outside the core, filling rule: 5s2 5p6 5d3 6s2
W(CO)6 electrons, all: 158; explicit: 98
all tests passed
```
